# Superexchange in a Biased Hubbard Dimer and Its Quadratic Field Correction

## The symmetric bond

Two electrons sit on two equivalent sites with one orbital each. An electron can hop between the sites with amplitude $-t$, and two electrons on the same site cost an energy $U>0$. If the spins are parallel, the Pauli principle forbids the hop, because the target orbital already holds an electron of that spin. The energy then stays at zero. If the spins form a singlet, the electrons can briefly share a site, and this virtual motion lowers the energy.

As shown below, the singlet with one electron per site couples with strength $-\sqrt2\,t$ to each of the two doubly occupied states. Their normalized sum therefore couples with strength $-2t$, and their difference not at all. What remains is a two-level problem,

$$\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad E^2-UE-4t^2=0 .$$

The lower root is $E_S=\tfrac12\left(U-\sqrt{U^2+16t^2}\right)$. Define $J$ as the triplet energy minus the lowest singlet energy, so that positive $J$ means antiferromagnetic coupling. Then

$$J(0)=\tfrac12\left(\sqrt{U^2+16t^2}-U\right)\approx\frac{4t^2}{U}\qquad(t\ll U).$$

An electric field along the bond makes one site more costly than the other by an energy $D$. One virtual hop now goes uphill and costs $U+D$; the other goes downhill and costs $U-D$. To first order in $D$ the loss on one path balances the gain on the other. Both derivations below make this precise, with the result

$$J=\frac{4t^2U}{U^2-D^2}=\frac{4t^2}{U}\left(1+\frac{D^2}{U^2}+\dots\right),\qquad t\ll U-|D| .\tag{1}$$

## The model and its states

The Hamiltonian is

$$H=-t\sum_s\left(c^\dagger_{1s}c_{2s}+c^\dagger_{2s}c_{1s}\right)+\frac D2(n_1-n_2)+U\sum_{i}n_{i\uparrow}n_{i\downarrow},$$

with real $t$ and $|D|<U$ unless stated otherwise. Two electrons in four spin orbitals have six states. Three are singlets:

$$|S\rangle=\tfrac1{\sqrt2}\left(c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}-c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}\right)|0\rangle,\quad |20\rangle=c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}|0\rangle,\quad |02\rangle=c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle .$$

The other three form the triplet. In $c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}|0\rangle$ a hop would create two equal operators, whose product is zero; the same holds for two down spins. In the third triplet state, which has a plus sign where $|S\rangle$ has a minus, a hop onto site 1 gives $c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}+c^\dagger_{1\downarrow}c^\dagger_{1\uparrow}=0$, and a hop onto site 2 vanishes in the same way. With one electron per site the offset also contributes nothing, so $E_T=0$ for every $t$ and $D$.

For the singlets, let the hopping term $H_t$ act on $|20\rangle$. It moves either electron to site 2:

$$H_t|20\rangle=-t\left(c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}+c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}\right)|0\rangle=-\sqrt2\,t\,|S\rangle ,$$

where exchanging the operators in the first product supplied the minus sign in $|S\rangle$. The same steps give $H_t|02\rangle=-\sqrt2\,t\,|S\rangle$. A single hop cannot connect $|20\rangle$ to $|02\rangle$. The diagonal energies of $|S\rangle,|20\rangle,|02\rangle$ are $0$, $U+D$, $U-D$.

## First derivation: solving the singlet block

Write the eigenstate as $a|S\rangle+b|20\rangle+c|02\rangle$. The eigenvalue equations are

$$Ea=-\sqrt2\,t(b+c),\quad (E-U-D)\,b=-\sqrt2\,t\,a,\quad (E-U+D)\,c=-\sqrt2\,t\,a .$$

For $E<0$ neither bracket vanishes, so $b$ and $c$ follow from $a$. Inserting them in the first equation and dividing by $a$ gives

$$E=2t^2\left[\frac1{E-U-D}+\frac1{E-U+D}\right].$$

Since $E_T=0$, we have $E=-J$. Changing the sign of both sides,

$$J=f(U+J),\qquad f(x)=2t^2\left[\frac1{x-D}+\frac1{x+D}\right]=\frac{4t^2x}{x^2-D^2}.\tag{2}$$

For $x>|D|$ the function $f$ is positive and decreasing. As $J$ grows from zero, the left side of (2) rises from zero while the right side falls from $f(U)>0$, so there is one positive solution. It is the one negative singlet energy, hence the ground state. Nothing has been approximated so far.

If $J$ is small compared with the energy denominators, it can be dropped on the right. This gives $J_2=f(U)=4t^2U/(U^2-D^2)$, which is (1).

### How large the error can be

Because $f$ decreases, $J=f(U+J)\le f(U)=J_2$. Because $f$ is also convex, it lies above its tangent at $U$:

$$J\ge f(U)+f'(U)J\ge J_2+f'(U)J_2 ,$$

where the last step uses $f'<0$ and $J\le J_2$. With $f'(U)=-2t^2[(U-D)^{-2}+(U+D)^{-2}]$ this becomes

$$0\le 1-\frac{J}{J_2}\le\frac{4t^2(U^2+D^2)}{(U^2-D^2)^2}.\tag{3}$$

The error is relative to the formula. Near $|D|=U$ the bound approaches $2t^2/(U-|D|)^2$, which explains the condition $t\ll U-|D|$; having $D$ below $U$ is not enough. At $D=U$ the formula diverges, but (2) gives $J^2(2U+J)=4t^2(U+J)$, or

$$J^2=2t^2\left(1+\frac{J}{2U+J}\right).$$

The true splitting is thus finite and, for $t\ll U$, close to $\sqrt2\,t$. There the covalent singlet and $|02\rangle$ are degenerate and mix at first order in $t$.

### The quadratic term at any $t$

The function $f$ depends on $D$ through $D^2$ alone, so $J$ is even in $D$ at every $t$. To find the coefficient, let $R=\sqrt{U^2+16t^2}$ and $x_0=U+J(0)=(U+R)/2$. At $D=0$, equation (2) reads $J(0)\,x_0=4t^2$. Put $J=J(0)+\delta$, where $\delta$ is of order $D^2$, and use $f(x)=4t^2/x+4t^2D^2/x^3+O(D^4)$:

$$\delta=-\frac{4t^2}{x_0^2}\,\delta+\frac{4t^2D^2}{x_0^3}+O(D^4).$$

Collecting $\delta$ and replacing $4t^2$ by $J(0)x_0$ gives

$$\delta=\frac{4t^2D^2}{x_0(x_0^2+4t^2)}=\frac{J(0)D^2}{x_0\,(x_0+J(0))}=\frac{J(0)D^2}{x_0R},\tag{4}$$

up to $O(D^4)$, since $x_0+J(0)=U+2J(0)=R$. For $t\ll U$ the relative curvature $1/(x_0R)$ becomes $1/U^2$, as in (1).

## Second derivation: removing the hops by a rotation

The second route does not look for eigenvalues. It rotates the Hamiltonian so that, to second order in $t$, hopping no longer leaves the space of singly occupied sites, and it reads off the spin operator that remains.

Split $H=H_0+H_t$, with $H_0$ containing $U$ and $D$. Let $P$ project on the four states with one electron per site, which all have $H_0=0$. Let $K_1$ be the part of $H_t$ that takes these states to $|20\rangle$, and $K_2$ the part that takes them to $|02\rangle$. Then $H_t=K_1+K_2+K_1^\dagger+K_2^\dagger$ in the two-electron space, and

$$[H_0,K_1]=(U+D)K_1,\qquad [H_0,K_2]=(U-D)K_2 .$$

Choose the antihermitian generator

$$A=\frac{K_1-K_1^\dagger}{U+D}+\frac{K_2-K_2^\dagger}{U-D}.$$

The adjoint parts obey $[H_0,K_1^\dagger]=-(U+D)K_1^\dagger$ and likewise for $K_2^\dagger$, so $[H_0,A]=H_t$, that is $[A,H_0]=-H_t$. Expanding the rotated Hamiltonian,

$$e^{A}He^{-A}=H_0+\left(H_t+[A,H_0]\right)+[A,H_t]+\tfrac12[A,[A,H_0]]+\dots=H_0+\tfrac12[A,H_t]+O(t^3).$$

Now project. In $PAH_tP$ the first factor to act is $K_1+K_2$, and $A$ returns the state with a minus sign; in $PH_tAP$ the sign is plus. Cross terms such as $K_1^\dagger K_2$ vanish because $|20\rangle$ and $|02\rangle$ are orthogonal. Therefore

$$H_{\rm eff}=-\frac{K_1^\dagger K_1}{U+D}-\frac{K_2^\dagger K_2}{U-D}.$$

On singly occupied states $K_1=-t\sum_s c^\dagger_{1s}c_{2s}$, so

$$K_1^\dagger K_1=t^2\sum_{ss'}c^\dagger_{2s}c_{1s}c^\dagger_{1s'}c_{2s'}=t^2\Big[n_2-\sum_{ss'}c^\dagger_{1s'}c_{1s}\,c^\dagger_{2s}c_{2s'}\Big],$$

where $c_{1s}c^\dagger_{1s'}=\delta_{ss'}-c^\dagger_{1s'}c_{1s}$ was used. In the double sum, the terms $s=s'$ give $n_{1\uparrow}n_{2\uparrow}+n_{1\downarrow}n_{2\downarrow}=\tfrac12n_1n_2+2S_1^zS_2^z$. The terms $s\ne s'$ give $S_1^+S_2^-+S_1^-S_2^+=2(S_1^xS_2^x+S_1^yS_2^y)$. Spins are in units of $\hbar$. With $n_1=n_2=1$,

$$K_1^\dagger K_1=2t^2\left(\tfrac14-\mathbf S_1\cdot\mathbf S_2\right),$$

and exchanging the site labels shows that $K_2^\dagger K_2$ is the same operator. Hence

$$H_{\rm eff}=J\left(\mathbf S_1\cdot\mathbf S_2-\tfrac14\right),\qquad J=2t^2\left[\frac1{U+D}+\frac1{U-D}\right]=\frac{4t^2U}{U^2-D^2}.$$

The product $\mathbf S_1\cdot\mathbf S_2$ is $\tfrac14$ in the triplet and $-\tfrac34$ in the singlet, so the energies are $0$ and $-J$, as before. The cancellation can be read from

$$\frac1{U\pm D}=\frac1U\mp\frac D{U^2}+\frac{D^2}{U^3}\mp\dots$$

The linear terms cancel in the sum and the quadratic terms add. The downhill path gains more than the uphill path loses, so in this model the field strengthens the antiferromagnetic coupling.

## What each derivation assumes

The first derivation uses the smallness of $t$ only in its last step. It therefore supplies the error bound, the curvature at finite $t$, and the behaviour at $D=U$. It needs a singlet block small enough to solve, and it delivers a level splitting, not an operator.

The second derivation assumes $t\ll U-|D|$ from the start, since the generator $A$ must be small, and it says nothing about $D=U$. In return it shows that the coupling has the Heisenberg form. Its spins belong to the rotated basis: the true singlet contains doubly occupied states with amplitudes of about $\sqrt2\,t/(U\pm D)$.

Both need the same symmetry for the quadratic start. Suppose the field also changes $t$ and the two repulsions. If inversion exchanges the sites, reversing the field must be equivalent to relabelling them. Then $t$ is even in the field, and the repulsions can be written $U\pm u$ with $u$ odd and $U$ even. The doubly occupied energies become $U\pm(D+u)$, so $D$ is replaced by $D+u$ and $J$ remains even.

A built-in offset $D_0$ breaks this symmetry. Differentiating (1) gives

$$\left.\frac{dJ}{dD}\right|_{D_0}=\frac{8t^2UD_0}{(U^2-D_0^2)^2},$$

and the response starts linearly.

## A bond in numbers

Take $t=0.30$ eV, $U=4.0$ eV, a site distance $d=0.38$ nm and a field $\mathcal E=5$ MV/cm pointing from site 2 to site 1. An electron's energy rises along the field, so site 1 is higher by

$$D=e\mathcal E d=(5\times10^8\ \text{V/m})(0.38\times10^{-9}\ \text{m})\,e=0.19\ \text{eV}.$$

In a crystal whose two sites differ by a lattice translation, $\mathcal E$ is the macroscopic field inside the material: the rest of the potential is periodic and equal at both sites.

Formula (1) gives $J=4(0.30)^2/4.0=0.0900$ eV without the field. With it, $J=1.44/(16-0.0361)=0.0902$ eV, a shift of 0.204 meV. Diagonalizing the dimer gives 88.1 meV and a shift of 0.187 meV. The shift is 8 % below the formula's because $J(0)$ is 2 % smaller and the relative curvature (4) is 0.0586 instead of 0.0625 eV$^{-2}$.

Doubling the field to 10 MV/cm raises the diagonalized shift to 0.751 meV, slightly more than four times as much, as the positive $D^4$ term in (1) suggests. The formula degrades as $D$ approaches $U$:

| $D/U$ | formula (meV) | diagonalized (meV) |
|---|---|---|
| 0.5 | 120 | 115 |
| 0.8 | 250 | 204 |
| 0.9 | 474 | 285 |

At $D=U$ the splitting is 435 meV, against $\sqrt2\,t=424$ meV.

With a built-in offset $D_0=0.10$ eV, the same field shifts $J$ by $+0.384$ meV in one direction and $-0.010$ meV in the other. From (4), the shift is nearly proportional to $(D_0+D)^2-D_0^2=2D_0D+D^2$. The two terms almost cancel on reversal because $D$ happens to lie near $2D_0$.

## Beside a real material

These parameters are rough effective values for insulating layered copper oxides, where $J$ is roughly 0.1 eV. In those materials the lowest charge excitation moves a hole from copper to oxygen, so $U$ here is an effective energy, not the bare copper repulsion, and the field dependence need not follow (1) in detail. The field is high: 10 MV/cm is roughly the static breakdown limit of the best wide-gap oxide insulators, and a copper oxide, with its smaller gap, should fail well below it. The 5 MV/cm of the example is therefore an illustration, not a static field such a crystal is known to hold. With these parameters the model changes $J$ by 0.85 % at 10 MV/cm; a smaller effective $U$ gives more, 1.1 % at 3.5 eV and 2.5 % at 2.2 eV for the same $t$. The single-orbital, on-site description is also incomplete. An intersite repulsion $V$ raises the energy of the singly occupied states, so $U$ becomes $U-V$; if 4.0 eV were the bare $U$ and $V=0.5$ eV, $J$ would be 100 meV and the field shift 0.272 meV, nearly half as large again. Each copper site also has a second $e_g$ orbital, which is filled with electrons. It is then simplest to count holes, one per site: the dimer keeps its form with $t$ and $D$ reversed in sign, which leaves $J$ unchanged. Let the second orbital lie 1.5 eV higher in hole energy, with a Hund coupling of 0.7 eV and hoppings $t/\sqrt3$ between unlike orbitals and $t/3$ between the two second orbitals, all with the same sign as $t$. A two-site diagonalization then gives 85.5 meV and a field shift of 0.167 meV.

The bridging oxygen also moves. With charge $2e$ and a stiffness of 98 N/m, from a rough 40 meV phonon and fixed copper ions, it shifts by $x=1.6$ pm. If each copper–oxygen hopping scales as distance to the power $-7/2$ and $t$ is proportional to their product, then $J\propto(1-x^2/r^2)^{-7}$ with $r=d/2$. This factor alone would add about 0.05 meV, again quadratic in the field. The 40 meV is soft for motion along the bond: the copper–oxygen stretch lies nearer 70–85 meV, and since the factor scales as the inverse fourth power of the phonon energy it then falls to 0.005–0.002 meV. The factor fixes neither the size nor the sign of the full effect. The motion also changes how strongly each copper orbital mixes with its oxygen neighbours, and with the oxygen orbitals kept explicitly a term proportional to $xD$ appears, also quadratic in the field, which can exceed this factor and have the opposite sign.

Temperature matters for the spin state. At 300 K, $k_BT=25.9$ meV, and an isolated dimer is in its triplet with probability $3e^{-J/k_BT}/(1+3e^{-J/k_BT})\approx9$ %. The complete set of values is in the numerical output.

## Computed results

```
Hopping t = 0.30 eV; repulsion U = 4.00 eV
Bond length d = 0.38 nm; field = 5.0 MV/cm
Offset D = e E d = 0.1900 eV; D/U = 0.0475
(D/U)^2 = 0.002256
J formula, zero field = 90.0000 meV
J formula, with field = 90.2035 meV
J exact dimer, zero field = 88.0613 meV
J exact dimer, with field = 88.2479 meV
J exact, zero field, as temperature = 1022 K
Error bound of formula, with field = 2.265 %
Actual deficit, with field = 2.168 %
Field shift of J, formula = 0.2035 meV
Field shift of J, exact = 0.1866 meV
Relative curvature, exact in t = 0.05857 1/eV^2
Relative curvature, 1/U^2 = 0.06250 1/eV^2
Field (MV/cm), D (eV), exact shift of J (meV), relative (%)
   1.25  0.0475  0.01164  0.0132
   2.50  0.0950  0.04658  0.0529
   5.00  0.1900  0.18659  0.2119
  10.00  0.3800  0.75092  0.8527
D/U, J formula (meV), J exact (meV), error bound (%)
  0.5  120.00  114.56  5.0
  0.8  250.00  203.66  28.5
  0.9  473.68  285.43  112.8
At D = U: J exact = 435.1 meV, sqrt(2) t = 424.3 meV
Built-in offset D0 = 0.10 eV
  shift of J, field forward = 0.3842 meV
  shift of J, field reversed = -0.0098 meV
  odd part = 0.1970 meV, even part = 0.1872 meV
Intersite repulsion V = 0.50 eV (rough)
  J = 100.000 meV, field shift = 0.2717 meV
Second orbital (rough): Hund = 0.70 eV, split = 1.50 eV
  hoppings t_ab = 0.1732 eV, t_bb = 0.1000 eV
  J = 85.509 meV, field shift = 0.1668 meV
Oxygen: charge = 2.0 e, phonon = 40 meV (rough)
  stiffness = 98.1 N/m, shift = 1.633 pm
  resulting change of J = 0.0455 meV
Chain tunnelling: U/D = 21.05 bonds, exponent S = 19.37
  suppression exp(-2S) = 1.51e-17
Field at which D = U: 105.3 MV/cm
Rough breakdown field = 10 MV/cm
Temperature = 300 K, kT = 25.85 meV
  triplet population of dimer = 9.05 %
```
